\section*{The Feynman propagator's spacelike tail and causality in Fermi's two-atom problem, part 2}

Two two-level atoms $A$ and $B$, fixed a distance $R$ apart along $z$ with transition dipoles along $x$, couple to the vacuum electric field. Does coupling $A$ change the probability $P_B$ that $B$, initially in its ground state, ends excited, whatever the final state of $A$ and the field? Units are $\hbar=c=1$, Heaviside--Lorentz. The interaction-picture Hamiltonian is
\[
H_I(t)=H_A+H_B,\quad H_X=-d_X\chi_X(t)\,m_X(t)E_X(t),\quad m_X=\sigma^X_+e^{i\Omega_Xt}+\sigma^X_-e^{-i\Omega_Xt},
\]
with $E_X$ the free field's $x$ component at atom $X$ and real, compactly supported windows $\chi_X$. With $\tau=t-s$,
\[
W(\tau)\equiv\langle E_B(t)E_A(s)\rangle=\int_0^\infty\!dk\,\rho(k)e^{-ik\tau},\qquad \rho(k)=\frac{k^3}{4\pi^2}\Bigl[j_0(kR)-\frac{j_1(kR)}{kR}\Bigr],
\]
\begin{equation}
G_R(\tau)\equiv i\theta(\tau)[E_B(t),E_A(s)]=-\frac1{4\pi}\Bigl[\frac{\delta''}{R}+\frac{\delta'}{R^2}+\frac{\delta}{R^3}\Bigr](\tau-R),
\label{GR}
\end{equation}
and the Feynman propagator is $D_F(\tau)=\theta(\tau)W(\tau)+\theta(-\tau)W(-\tau)$.

Let $b(t)=\chi_B(t)e^{i\Omega_Bt}$, $O=\int dt\,b\,E_B$, $u(s)=\langle OE_A(s)\rangle$, $v(s)=\langle E_A(s)O\rangle$, $f(s)=\int\!dt\,b(t)D_F(t-s)$, and
\[
r(s)=\int\!dt\,b(t)G_R(t-s)=-\frac1{4\pi}\Bigl[\frac{b''}{R}-\frac{b'}{R^2}+\frac{b}{R^3}\Bigr](s+R),
\]
\[
a(s)=-\frac1{4\pi}\Bigl[\frac{b''}{R}+\frac{b'}{R^2}+\frac{b}{R^3}\Bigr](s-R).
\]
Then $i(u-v)=r-a$ and $f=v-ir$.

Write $\Omega=\Omega_A$, $\chi=\chi_A(s)$, $\chi'=\chi_A(s')$, $\Delta=s-s'$, $\alpha(s)=\chi e^{-i\Omega s}$, $m=m_A$, and $\iint_>$ for $s>s'$. For $A$ initially excited, coupling $A$ changes $P_B$ at order $d_A^2d_B^2$ by
\begin{equation}
\Delta P_B=d_A^2d_B^2\,\bigl(|M|^2+X+I\bigr).
\label{channels}
\end{equation}
Here $M=-\int\!ds\,\alpha f$ gives the exclusive exchange amplitude $d_Ad_BM$ (no final photons), $X=|\int\!ds\,\alpha^*v|^2$, and
\[
I=-2\,\mathrm{Re}\iint_>\chi\chi'e^{i\Omega\Delta}\bigl[v^*(s)f(s')+v^*(s')f(s)\bigr].
\]
For any function $v$,
\begin{equation}
\Bigl|\int\alpha v\Bigr|^2+X+I\big|_{f=v}=0 .
\label{cancel}
\end{equation}

The numerical example has $R=1\,\mu$m, $\Omega_A=\Omega_B=10\,c/R$, $d_A=d_B=d=ea_0$, $\chi=\sin^8(\pi t/T)$ on $[0,T]$ with $T=0.8\,R/c$ for both atoms, $g=d^2/\varepsilon_0\hbar cR^2=2.568\times10^{-10}$ and $g^2=6.594\times10^{-20}$. These simultaneous windows are spacelike: $d^4|M|^2=5.14094\times10^{-6}g^2$, and $M$ is real because the regions $t<s$ and $t>s$ contribute conjugates. The local vacuum excitation of $B$ is $d^2\langle O^\dagger O\rangle=0.4003\,g$. With both atoms initially in the ground state, $\langle\sigma^A_-\sigma^B_-\rangle=d_Ad_BN$ at leading order, $N=-\int\chi e^{i\Omega s}f$.

\section{The general statement}

\emph{(a) In this model, with the field in the vacuum, $B$ in its ground state and $A$ excited, the order $d_A^2d_B^2$ of the inclusive probability is}
\begin{equation}
\frac{\Delta P_B}{d_A^2d_B^2}=\Bigl|\int\!ds\,\alpha\,r\Bigr|^2-4\,\mathrm{Re}\iint_>r(s)\,\chi\chi'\sin\Omega\Delta\;v^*(s'),
\label{main}
\end{equation}
\emph{with $\Omega\to-\Omega$ for $A$ in its ground state. (b) If $G_R(t-s)=0$ for all $t$ in the window of $B$ and $s$ in the window of $A$, the reduced state of $B$ is independent of $d_A$ to all orders, and of the initial state of $A$ when that is uncorrelated with $B$ and the field.}

Every term of \eqref{main} carries a factor $r$, which is what causality needs. It is not true that only the retarded function appears: the second term multiplies $r$ by the Wightman function $v$.

\subsection*{Proof of (a)}

Treat $B$ to first order and $A$ exactly. With $U_A(t)$ the evolution under $H_A$ alone, the state with one $B$ vertex is $id_B\int dt\,b\,U_A(\infty)U_A^\dagger(t)E_B(t)U_A(t)|\text{in}\rangle$, so $P_B=d_B^2\langle O_H^\dagger O_H\rangle$, where $O_H=\int b\,E^H_B$ and $E_B^H(t)=U_A^\dagger(t)E_B(t)U_A(t)$. Differentiate $U_A^\dagger(s)E_B(t)U_A(s)$ with respect to $s$ at fixed $t$, using $\dot U_A=-iH_AU_A$. The result is $iU_A^\dagger[H_A(s),E_B(t)]U_A=d_A\chi\,m^H(s)\,i[E_B(t),E_A(s)]$, since the commutator is a number. Integrating up to $s=t$,
\begin{equation}
E_B^H(t)=E_B(t)+d_A\int\!ds\,G_R(t-s)\,\chi(s)\,m^H(s),
\end{equation}
exactly in $d_A$. The dipole $m^H=U_A^\dagger mU_A$ is itself driven by the vacuum field at $A$. The same differentiation gives, to first order,
\begin{equation}
m^H(s)=m(s)+id_A\!\int^s\!ds'\,\chi'\,[m(s),m(s')]\,E_A(s'),\qquad [m(s),m(s')]=2i\sin\Omega\Delta\;\sigma_z,
\end{equation}
where $[\sigma_+,\sigma_-]=\sigma_z$ multiplies $e^{i\Omega\Delta}-e^{-i\Omega\Delta}$. Therefore
\begin{equation}
O_H=O+d_A\!\int\! r\chi\,m-2d_A^2\,\sigma_z\!\iint_>r(s)\chi\chi'\sin\Omega\Delta\,E_A(s')+O(d_A^3).
\end{equation}
In $\langle O_H^\dagger O_H\rangle$ the terms of order $d_A$ contain $\langle O\rangle=0$. At order $d_A^2$ the square of the second term gives $\iint r^*(s)r(s')\chi\chi'e^{i\Omega\Delta}=|\int\alpha r|^2$, and the cross terms of $O^\dagger$ with the third give $2\,\mathrm{Re}$ of $-2\iint_>r\chi\chi'\sin\Omega\Delta\,v^*(s')$ for $\sigma_z=+1$. This is \eqref{main}. In the ground state $\langle mm'\rangle=e^{-i\Omega\Delta}$ and $\sigma_z=-1$, which is $\Omega\to-\Omega$. Because $\sigma_\pm^2=0$, a general initial state of $A$ enters at this order only through its populations.

The channel sum \eqref{channels} must agree. Insert $f=v-ir$. Then
\begin{align}
|M|^2&=\Bigl|\int\alpha v\Bigr|^2+\Bigl|\int\alpha r\Bigr|^2+2\,\mathrm{Re}\Bigl[-i\iint\chi\chi'e^{i\Omega\Delta}v^*(s)r(s')\Bigr],\nonumber\\
I&=I\big|_{f=v}+2\,\mathrm{Re}\Bigl[i\iint_>\chi\chi'e^{i\Omega\Delta}\bigl(v^*(s)r(s')+v^*(s')r(s)\bigr)\Bigr].
\end{align}
The terms without $r$ cancel with $X$ by \eqref{cancel}. The half $s>s'$ of the cross term in $|M|^2$ cancels the first new term of $I$. The half $s<s'$, relabelled, is $2\,\mathrm{Re}[-i\iint_>\chi\chi'e^{-i\Omega\Delta}v^*(s')r(s)]$; added to the last term it produces $i(e^{i\Omega\Delta}-e^{-i\Omega\Delta})=-2\sin\Omega\Delta$, and \eqref{main} follows.

Neither derivation used the light cone, so both hold for any free field in its vacuum. The program tests them on two qubits coupled to two modes, where $G_R$ is nowhere confined, by integrating the Schr\"odinger equation order by order in Fock space. It checks $M$, $X$, the channel sum and \eqref{main}; the coefficient of $d_A^2d_B^2$ is $0.2292601$ for $A$ excited and $0.1279007$ for $A$ in the ground state, from the evolution and from \eqref{main} alike.

\subsection*{Proof of (b)}

Assume the atoms are smeared over small non-overlapping regions so that the evolution operators exist, and read the condition on $G_R$ for all points of the two regions. Operators of different atoms commute and the field commutator is a number, so $[H_B(t),H_A(s)]=d_Ad_B\chi_B\chi_A\,m_Bm_A[E_B(t),E_A(s)]=0$ for $t>s$. The operator $U_A(t)$ is built from $H_A(s)$ with $s<t$ and so commutes with $H_B(t)$. Then
\begin{equation}
\frac{d}{dt}(U_AU_B)=-iH_AU_AU_B-iU_AH_BU_B=-i(H_A+H_B)U_AU_B ,
\end{equation}
and $U_AU_B$ obeys the equation and initial condition of $U$, so $U=U_AU_B$. Any operator $\Pi_B$ of atom $B$ commutes with $U_A$, which contains only $A$ and the field:
\begin{equation}
\langle\Pi_B\rangle=\mathrm{tr}\bigl[\varrho\,U_B^\dagger U_A^\dagger\Pi_BU_AU_B\bigr]=\mathrm{tr}\bigl[\varrho\,U_B^\dagger\Pi_BU_B\bigr].
\end{equation}
The right side contains no $d_A$ and depends on $\varrho$ only through the reduced state of $B$ and the field. The state of the field, vacuum or not, played no part, and neither did the two-level structure. The hypothesis covers spacelike windows, a window of $B$ that lies earlier, and also a window of $B$ strictly inside the future cone of that of $A$, because \eqref{GR} lives on the cone; this last case fails for a massive field or with a third body that scatters. Windows or charge distributions with tails, such as Gaussians, violate the hypothesis and give a $\Delta P_B$ carried by $G_R$ through the tails; it is small only when the tails are narrow enough that hardly any of their weight is connected by light.

The program tests (b) beyond perturbation theory with harmonic dipoles of radius $0.09R$, so that $T+2\times0.09R<R$, coupled with $\sqrt g=0.05$ to 1024 field modes. The occupation of $B$ is $n_B=4.509\times10^{-2}$, far above the leading-order value $0.4003\times0.05^2\approx1.0\times10^{-3}$ of a point dipole, so higher orders dominate. Coupling $A$, with one quantum in it, changes $n_B$ by $1.86\times10^{-5}$ when the window of $B$ is delayed by $R/c$; for simultaneous windows the change is required to be below $10^{-6}$ of that and comes out at rounding level, while the correlation generated from the ground state is $|\langle a_Aa_B\rangle|=9.65\times10^{-6}$. At weak coupling this correlation is $2.5220\times10^{-3}g$, against $2.5204\times10^{-3}g$ from the propagator of the smeared atoms.

\section{Light-connected windows and the role of the Hadamard function}

Delay the window of $B$ by $R/c$, to $[R,R+T]$. Every $t$ is later than every $s$, so $f=u$ by definition of $D_F$, and $a=0$ on the window of $A$. The channels, from mode integrals, give in units of $g^2$
\begin{equation}
|M|^2+X+I=4.12621+0.02840+0.07381=4.22842,
\end{equation}
and \eqref{main}, with $r$ from the classical dipole field, gives $4.26044-0.03202=4.22842$. The probability is $4.228\times6.594\times10^{-20}=2.79\times10^{-19}$. For $A$ in its ground state the two terms are $0.11238+0.03202=0.14440$. The second term is $0.8\%$ of $\Delta P_B$ for $A$ excited and $22\%$ for $A$ in the ground state. It is small against the resonant term because $v(s)=\int dk\,\rho\,e^{-iks}\int dt\,\chi_Be^{i(k+\Omega_B)t}$ samples the window transform only at frequencies above $\Omega_B$, whereas $r=i(u-v)$ contains $u(s)=\int dk\,\rho\,e^{iks}\int dt\,\chi_Be^{i(\Omega_B-k)t}$, which passes through the peak of the transform at $k=\Omega_B$. On the window of $A$ the largest $|v|$ is about $5\%$ of the largest $|r|$. The exclusive $|M|^2$ is $2.4\%$ below the inclusive $\Delta P_B$, so here it is a fair approximation to the observable, whereas for spacelike windows it is cancelled entirely.

The small second term hides two large pieces. Define the Hadamard function $h=(u+v)/2$, so that $v=h+i(r-a)/2$. The product $r(s)a^*(s')$ with $s>s'$ needs both $s+R$ and $s'-R$ in the window of $B$, which is impossible when that window is shorter than $2R$; drop it. Let $T_e=|\int\alpha r|^2$, $T_g=|\int\alpha^*r|^2$ and $z=\iint_>r(s)r^*(s')\chi\chi'\sin\Omega\Delta$. The part of the second term with $v\to ir/2$ is $-4\,\mathrm{Re}(-iz/2)=-2\,\mathrm{Im}\,z$. Also
\begin{equation}
T_e-T_g=\iint r(s)r^*(s')\chi\chi'\bigl(e^{-i\Omega\Delta}-e^{i\Omega\Delta}\bigr)=-2i\,(z-z^*)=4\,\mathrm{Im}\,z,
\end{equation}
since the half $s<s'$ contributes $-z^*$. The commutator part is therefore $-(T_e-T_g)/2$, and
\begin{equation}
\frac{\Delta P_B^{(e,g)}}{d_A^2d_B^2}=\frac{T_e+T_g}{2}\pm\mathcal H,\qquad
\mathcal H=-4\,\mathrm{Re}\iint_>r(s)\chi\chi'\sin\Omega\Delta\;h^*(s').
\label{split}
\end{equation}
The printed numbers show this: $(4.26044-0.11238)/2=2.07403$ is minus the commutator part, $(4.26044+0.11238)/2=2.18641$, $\mathcal H=2.04201$, and the sum and difference are $4.22842$ and $0.14440$. The purely retarded piece is the same for both states of $A$, because the symmetrized dipole correlator $\tfrac12\langle\{m,m'\}\rangle=\cos\Omega\Delta$ is. In this split the whole difference between an excited and an unexcited two-level source, $2\mathcal H=4.08402\,g^2=2.69\times10^{-19}$, is a product of $G_R$ and the vacuum correlator: the vacuum field drives the dipole of $A$ with a sign set by $\sigma_z$, the driven dipole radiates causally to $B$, and that field interferes with the correlated vacuum field at $B$. This reading belongs to symmetric ordering: in $\tfrac12\langle\{O_H^\dagger,O_H\}\rangle$ the square of the source term is $(T_e+T_g)/2$ and the cross terms are $\pm\mathcal H$. In the ordering $\langle O_H^\dagger O_H\rangle$ of \eqref{main} the same difference is $T_e-T_g=4.14806$ from the square of the source term plus $2\times(-0.03202)$ from the cross terms, so the division into a sourced and a vacuum-driven part depends on the ordering; only the total does not. An expression in $G_R$ alone results for an equal mixture of $e$ and $g$, where $\mathcal H$ drops out.

\section{Where a spacelike signal does appear}

In the rotating-wave approximation the coupling is $-d\chi\,(\sigma_+e^{i\Omega t}E^{(+)}+\text{h.c.})$ with $E^{(+)}$ the annihilation part. The commutator that enters the proof of (b) is then $[E_B^{(+)}(t),E_A^{(-)}(s)]=W(t-s)$, which does not vanish off the cone, and the proof fails. Excitation number is conserved, so $|g,e,0\rangle$ is the only final state with $B$ excited, no channels $X$ and $I$ exist, and the photon must be created before it is absorbed. At lowest order in the couplings
\begin{equation}
P_B^{\rm RWA}=d_A^2d_B^2\Bigl|\iint_{t>s}b(t)\alpha(s)W(t-s)\Bigr|^2 .
\end{equation}
For the simultaneous windows this is $3.809\times10^{-6}g^2$. The real part of the half-plane integral has magnitude $M/2$ by the conjugation symmetry noted above and accounts for $5.141/4=1.285$ of the $3.809$; the remaining $2.524$ comes from the imaginary part. This probability depends on $d_A$, is inclusive within the truncated model and would be a signal. It belongs to a Hamiltonian that couples the atoms to the nonlocal operators $E^{(\pm)}$; with the local field $E=E^{(+)}+E^{(-)}$ restored, it is replaced by the sum \eqref{cancel}.

\section*{Table of computed values}
\begin{verbatim}
R = 1.0 um, R/c = 3.3356 fs, d = e*a0 = 8.4784e-30 C m
Omega = 10.0 c/R (hbar Omega = 1.9733 eV), T = 0.8 R/c
g = d^2/(eps0 hbar c R^2) = 2.56790e-10, g^2 = 6.59409e-20
D_F(tau=0) = -0.101321 R^-4, D_F(tau=0.5 R/c) = -0.300211 R^-4
commutator, modes vs dipole field: max relative error = 1.8e-11
two-mode model, A in e: evolution 2.292601e-01, formula 2.292601e-01
two-mode model, A in g: evolution 1.279007e-01, formula 1.279007e-01
local vacuum excitation of B = 4.00344e-01 g = 1.0280e-10
spacelike windows (delay 0):
  M = 2.26736e-03 + (2.2e-19) i  g
  |M|^2 = 5.14094e-06 g^2 = 3.3900e-25
  X = 6.27771e-06 g^2, I = -1.14187e-05 g^2
  residual channel sum/|M|^2 = 3.3e-16, Heisenberg/|M|^2 = -5.3e-14
  correlation |N| = 2.50554e-03 g = 6.4340e-13
  rotating-wave P_B = 3.80946e-06 g^2
light-connected windows (delay 1 R/c):
  |M|^2 = 4.12621 g^2, X = 0.02840 g^2, I = 0.07381 g^2
  G_R G_R term = 4.26044 g^2, G_R W term = -0.03202 g^2
  G_R W term: Hadamard part = 2.04201 g^2, commutator part = -2.07403 g^2
  dP (A excited) = 4.22842 g^2 = 2.7883e-19
  A ground: G_R G_R = 0.11238 g^2, G_R W = 0.03202 g^2, dP = 0.14440 g^2
  dP(e) - dP(g) = 4.08402 g^2 = 2.6930e-19
harmonic dipoles: radius 0.09 R, 1024 modes, sqrt(g) = 0.05
  weak coupling |N|: evolution 2.5220e-03 g, propagator 2.5204e-03 g
  spacelike: n_B = 4.508992e-02, change due to A = -2.1e-17, |<a_A a_B>| = 9.6542e-06
  light-connected: n_B = 4.508992e-02, change due to A = 1.8602e-05
\end{verbatim}
